# Break-even lengths of an optical and a repeated electrical link

## Problem

Two on-chip links carry the same binary data at the same rate over a length $L$. One is a metal wire with repeaters, the other a waveguide with a modulator at its input and a photodetector at its output.

1. Derive the delay per length $d$ and the mean energy per bit and length $e$ of the wire when its repeaters are placed and sized for least delay.
2. Find the lengths beyond which the optical link needs less energy per bit and has less delay. State when these lengths exist.
3. Show how the two lengths depend on the wire resistance.
4. Evaluate the results for a model global wire and a model waveguide.

## Premises and notation

**Wire.** The wire has resistance $R'$ and capacitance $C'$ per length; its inductance is left out. It is divided into $N$ equal segments of length $\ell=L/N$, each driven by a repeater of size $s$. A repeater of unit size has output resistance $R_0$, input capacitance $C_g$ and output capacitance $C_p=pC_g$. At size $s$ these become $R_0/s$, $sC_g$ and $sC_p$. The last segment ends in a receiver gate with the input capacitance $sC_g$. An overall inversion of the data counts as correct transmission.

**Switching.** A repeater switches as an ideal step when its input crosses half the supply voltage $V$. The response of each stage is replaced by a single exponential whose time constant is the Elmore time $\tau$, the sum of each resistance times the capacitance downstream of it.

**Data.** The bits are independent, and 0 and 1 are equally probable. A node holds its level for a whole bit period and settles fully to 0 or $V$. Leakage and short-circuit currents are left out.

**Optical link.** Its energy per bit $E_o>0$ covers light source, modulator and receiver and is the same for all lengths considered. Its conversion delay $T_o>0$ covers both ends. Between them the signal envelope travels at the group velocity $c_0/n_g$, where $c_0$ is the vacuum light speed and $n_g$ the group index of the guide.

The size $s$ and the number $N$ are treated as continuous variables. When $L$ is a whole multiple of $\ell$, no rounding of $N$ is needed.

## Step 1: delay of one stage

The repeater resistance $R_0/s$ has the whole stage capacitance downstream. A wire element $dx$ at distance $x$ from the repeater has resistance $R'dx$ and the capacitance $C'(\ell-x)+sC_g$ downstream. Hence

$$
\tau=\frac{R_0}{s}\left(sC_p+C'\ell+sC_g\right)+\int_0^\ell R'\left[C'(\ell-x)+sC_g\right]dx .
$$

The integral gives

$$
\tau=R_0(C_g+C_p)+\frac{R_0C'\ell}{s}+\frac{R'C'\ell^2}{2}+R'\ell sC_g .
$$

The output reaches half its swing when $1-e^{-t/\tau}=1/2$, that is, at $t=\tau\ln2$. At that moment the next repeater switches, so the stage delays add. Dividing one stage delay by $\ell$ gives the delay per length:

$$
d(\ell,s)=\ln2\left[\frac{R_0C_g(1+p)}{\ell}+\frac{R'C'\ell}{2}+\frac{R_0C'}{s}+R'C_gs\right].
$$

## Step 2: repeaters for least delay

The first two terms depend on $\ell$ alone and the last two on $s$ alone, so each pair can be minimised separately. For positive $a$, $b$ and $y$,

$$
\frac ay+by=2\sqrt{ab}+\left(\sqrt{\frac ay}-\sqrt{by}\right)^2\ge2\sqrt{ab},
$$

with equality at $y=\sqrt{a/b}$. Applied to the two pairs, this gives the global minimum at

$$
\ell_*=\sqrt{\frac{2R_0C_g(1+p)}{R'C'}},\qquad
s_*=\sqrt{\frac{R_0C'}{R'C_g}} .
$$

The minimum of the first pair is $\sqrt{2(1+p)R_0C_gR'C'}$ and that of the second is $2\sqrt{R_0C_gR'C'}$. Their sum gives

$$
\boxed{d=K\ln2\,\sqrt{R_0C_gR'C'},\qquad K=2+\sqrt{2(1+p)}}
$$

From here on, $d$ without arguments denotes this minimum.

## Step 3: energy of the repeated wire

When a node of capacitance $C$ rises from 0 to $V$, the supply delivers the charge $CV$ at the voltage $V$, and hence the energy $CV^2$. When the node falls, its charge flows to ground and the supply delivers nothing. The energy per bit is counted as energy drawn from the supply.

A rise requires a 0 followed by a 1. For independent, equally probable bits its probability per bit is $\frac12\cdot\frac12=\frac14$. A node that carries inverted data rises when the data fall, which has the same probability.

Each stage has the capacitance $C'\ell+s(C_g+C_p)$. The mean energy per bit and length is therefore

$$
e(\ell,s)=\frac{V^2}{4}\left[C'+\frac{s\,C_g(1+p)}{\ell}\right].
$$

For the least-delay design,

$$
\frac{s_*C_g(1+p)}{\ell_*}
=C_g(1+p)\sqrt{\frac{R_0C'}{R'C_g}}\sqrt{\frac{R'C'}{2R_0C_g(1+p)}}
=C'\sqrt{\frac{1+p}{2}} .
$$

Both $R_0$ and $R'$ cancel, which leaves

$$
\boxed{e=\frac{C'V^2}{4}\left(1+\sqrt{\frac{1+p}{2}}\right)}
$$

## Step 4: break-even in energy

The wire needs the energy $eL$ per bit, the optical link $E_o$. The optical link needs less when $E_o<eL$. Since $e>0$, this is equivalent to

$$
\boxed{L>L_E=\frac{E_o}{e}}
$$

This length exists for every positive $E_o$, because the optical energy does not grow with $L$ under the stated premise.

## Step 5: break-even in delay

The wire has the delay $dL$, the optical link $T_o+n_gL/c_0$. The time gained by the optical link is

$$
G(L)=dL-T_o-\frac{n_gL}{c_0}=\left(d-\frac{n_g}{c_0}\right)L-T_o .
$$

There are two cases.

- If $d\le n_g/c_0$, the first term is not positive for any $L>0$, so $G(L)\le-T_o<0$. The optical link is slower at every length.
- If $d>n_g/c_0$, the bracket is positive and division by it preserves the inequality $G(L)>0$.

In the second case the optical link is faster for

$$
\boxed{L>L_T=\frac{T_o}{d-n_g/c_0}\qquad\left(d>\frac{n_g}{c_0}\right)}
$$

The optical link is better in both respects when $L>\max(L_E,L_T)$. Between the two lengths it is better in one respect and worse in the other.

## Step 6: role of the wire resistance

Let $R'_c$ be the wire resistance per length at which $d=n_g/c_0$, with $C'$ and the repeater data held fixed. Squaring the result of Step 2 gives

$$
R'_c=\frac{1}{R_0C_gC'}\left(\frac{n_g}{c_0K\ln2}\right)^2 .
$$

Since $d$ is proportional to $\sqrt{R'}$, it follows that $d=(n_g/c_0)\sqrt{R'/R'_c}$, and

$$
L_T=\frac{T_oc_0}{n_g}\,\frac{1}{\sqrt{R'/R'_c}-1}\qquad(R'>R'_c).
$$

A higher wire resistance therefore shortens $L_T$. It leaves $L_E$ unchanged, because $e$ does not contain $R'$ once the repeaters are adapted to the wire.

For a wire of resistivity $\rho$ and cross-section $A$, $R'=\rho/A$. The condition for a delay break-even then reads $A<A_c=\rho/R'_c$, again at fixed $C'$.

## Step 7: comparison with other repeater designs

The results so far refer to the least-delay design. When $d>n_g/c_0$, the general expressions $d(\ell,s)$ and $e(\ell,s)$ give upper bounds on the break-even lengths of every other uniform design on the same wire.

For any $\ell$ and $s$, Step 2 gives $d(\ell,s)\ge d$. If $d>n_g/c_0$, the delay break-even length of the other design is therefore at most $L_T$.

For any $\ell$ and $s$, Step 3 gives $e(\ell,s)>C'V^2/4$, since the repeater term is positive. The energy break-even length of the other design is therefore less than

$$
L_E^{\max}=\frac{4E_o}{C'V^2}.
$$

If $d>n_g/c_0$, the optical link thus beats every such design in both energy and delay for $L>\max(L_E^{\max},L_T)$.

## Numerical illustration

The system is a model: a repeated metal global wire and an on-chip waveguide. The supply voltage and the wire dimensions are given; the other parameters are assumed. The results belong to this model.

| Quantity | Value | Status |
|---|---:|---|
| Supply voltage $V$ | 0.8 V | given |
| Wire width | 200 nm | given |
| Wire thickness | 400 nm | given |
| Resistivity $\rho$ | 30 Ω nm | assumed |
| Wire capacitance $C'$ | 0.2 fF/µm | assumed |
| Unit repeater resistance $R_0$ | 10000 Ω | assumed |
| Unit input capacitance $C_g$ | 0.1 fF | assumed |
| Capacitance ratio $p$ | 1 | assumed |
| Optical energy per bit $E_o$ | 200 fJ | assumed |
| Conversion delay $T_o$ | 100 ps | assumed |
| Group index $n_g$ | 4 | assumed |

**Wire.** The resistance per length is $R'=\rho/A=$ 375 Ω/mm. Step 2 gives a segment length $\ell_*=$ 231 µm and a repeater size $s_*=$ 231. The delay per length is $d=$ 24.0 ps/mm, and the energy per bit and length is $e=$ 64 fJ/mm.

**Existence of the delay break-even.** The guide has $n_g/c_0=$ 13.3 ps/mm, which is less than $d$, so $L_T$ exists. Equivalently, the wire cross-section of 0.0800 µm² lies below $A_c=$ 0.259 µm².

**Break-even lengths.**

$L_E=E_o/e=$ 3.12 mm

$L_T=T_o/(d-n_g/c_0)=$ 9.37 mm

In whole segments of length $\ell_*$, the optical link first needs less energy at $N=$ 14 and is first faster at $N=$ 41.

**Check at two lengths.** Two given numbers of segments, $N=$ 20 and $N=$ 60, yield the following values.

| $N$ | $L$ (mm) | Wire energy (fJ/bit) | Optical energy (fJ/bit) | Wire delay (ps) | Optical delay (ps) |
|---:|---:|---:|---:|---:|---:|
| 20 | 4.62 | 296 | 200 | 111 | 162 |
| 60 | 13.9 | 887 | 200 | 333 | 285 |

The shorter link lies between $L_E$ and $L_T$: the optical version needs less energy but is slower. The longer link lies beyond both lengths, and the optical version is better in energy and delay.

**Other repeater designs.** The bound of Step 7 is $L_E^{\max}=$ 6.25 mm, which is less than $L_T$. In this model the optical link therefore beats every uniform repeater design on the given wire, in both energy and delay, for lengths above 9.37 mm.